# Why a narrow nanowire heterojunction can stay coherent at any segment length: test program

```python
# RESULT UNDER TEST
# A misfitting film has a finite critical thickness, because the work W that the
# misfit stress does on a new interface dislocation grows linearly with thickness.
# In a wire W saturates with segment length L, so below a certain radius R the
# dislocation never pays and the segment stays coherent for every L.
#   E, nu : Young modulus, Poisson ratio     f  : misfit strain of the segment
#   b, r0 : Burgers vector, hollow core radius
#   wire  : W = E f b R^2 w(L/R),  misfit energy = E f^2 R^3 e(L/R)
# W leaves out the work that the misfit stress does on the wall of the core.
# Work units: GPa and nm; 1 GPa nm^3 = 1e-18 J.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ive

EV = 1e-18 / constants.e


# ---------- material data (rough typical values) ----------
def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    four = np.einsum('ia,ja,ka,la->ijkl', d, d, d, d)
    return (c12 * np.einsum('ij,kl->ijkl', d, d)
            + c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
            + (c11 - c12 - 2 * c44) * four)


def hill_average(c11, c12, c44):
    bulk = (c11 + 2 * c12) / 3
    voigt = (c11 - c12 + 3 * c44) / 5
    reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
    g = (voigt + reuss) / 2
    return 9 * bulk * g / (3 * bulk + g), (3 * bulk - 2 * g) / (2 * (3 * bulk + g))


INAS, INP = (83.0, 45.0, 40.0), (101.0, 56.0, 46.0)     # GPa
a_segment, a_stem = 0.606, 0.587                        # nm
E, nu = hill_average(*INAS)
E_stem, nu_stem = hill_average(*INP)
f = (a_segment - a_stem) / a_stem
b = a_segment / np.sqrt(2)
r0 = b / 4
bilayer = a_segment / np.sqrt(3)
E_strain = E / (1 - nu**2)

# ---------- dislocation energies from Airy stress functions (E'=1, b=1) ----------
x, y = sp.symbols('x y', real=True)
D = 1 / (4 * np.pi)


def half_space_airy(h):
    r1, r2 = x**2 + y**2, x**2 + (y - 2 * h)**2
    return -D * (y * sp.log(r1 / r2) / 2 + 2 * h * (y - h) * (y - 2 * h) / r2)


def disc_airy(rho, s):
    Y = y + s
    r2 = x**2 + (Y - rho**2 / s)**2
    log_term = sp.log(rho**2 * (x**2 + y**2) / (s**2 * r2)) / 2
    real_part = (Y * rho**2 - s * (Y**2 + x**2)) / ((rho**2 - s * Y)**2 + s**2 * x**2)
    return -D * (y * log_term + (rho**2 - s**2) * (rho**2 - Y**2 - x**2)
                 / (2 * rho**2) * real_part)


def energy_by_quadrature(airy, core, reach, nu_plane):
    """Integrate strain energy density outside a core that is traction-free to leading order in its size."""
    chi = airy - D * core**2 / 2 * y / (x**2 + y**2)
    stress = sp.lambdify((x, y), [sp.diff(chi, y, 2), sp.diff(chi, x, 2),
                                  -sp.diff(chi, x, y)], 'numpy', cse=True)
    g, wt = np.polynomial.legendre.leggauss(240)
    total = 0.0
    for start in (0.0, np.pi):
        th = start + np.pi * (g + 1) / 2
        span = np.log(reach(th) / core)
        r = core * np.exp(np.outer(span, (g + 1) / 2))
        sx, sy, sxy = stress(r * np.cos(th)[:, None], r * np.sin(th)[:, None])
        dens = 0.5 * ((sx + sy)**2 - 2 * (1 + nu_plane) * (sx * sy - sxy**2))
        total += np.sum(np.outer(wt * np.pi / 2 * span, wt / 2) * dens * r**2)
    return total


def half_space_reach(h):
    return lambda th: np.where(np.sin(th) > 1e-3,
                               h / np.maximum(np.sin(th), 1e-3), 1e3 * h)


def disc_reach(rho, s):
    return lambda th: -s * np.sin(th) + np.sqrt(rho**2 - (s * np.cos(th))**2)


film_quad = energy_by_quadrature(half_space_airy(1.0), 0.01, half_space_reach(1.0),
                                 nu / (1 - nu))
film_formula = np.log(2 / 0.01) / (8 * np.pi)
assert abs(film_quad / film_formula - 1) < 0.01
disc_errors = []
for s in (0.05, 0.4, 0.7):
    numeric = energy_by_quadrature(disc_airy(1.0, s), 0.005, disc_reach(1.0, s), nu)
    formula = (np.log((1 - s**2) / 0.005) - 1 + s**2) / (8 * np.pi)
    disc_errors.append(abs(numeric / formula - 1))
assert max(disc_errors) < 0.01

# Reciprocity: dislocation stress acting on the misfit strain of the layer must
# equal misfit stress times displacement jump (value 1 in these units).
chi = half_space_airy(1.0)
trace = sp.lambdify((x, y), sp.diff(chi, x, 2) + sp.diff(chi, y, 2), 'math')
g6, w6 = np.polynomial.legendre.leggauss(6)
reciprocity = 0.0
for gi, wi in zip(g6, w6):
    height = (gi + 1) / 2
    val = quad(lambda p: trace(np.tan(p), height) / np.cos(p)**2, 0, np.pi / 2 - 1e-5,
               points=[height], limit=200)[0]
    reciprocity -= wi / 2 * 2 * val
assert abs(reciprocity - 1) < 2e-3

# A slice of a 3D body never holds less than its plane-stress energy.
rng = np.random.default_rng(1)
for _ in range(2000):
    e3 = rng.normal(size=(3, 3))
    e3 = (e3 + e3.T) / 2
    lam, mu = nu / ((1 + nu) * (1 - 2 * nu)), 1 / (2 * (1 + nu))
    full = lam / 2 * np.trace(e3)**2 + mu * np.sum(e3**2)
    flat = (e3[0, 0]**2 + e3[1, 1]**2 + 2 * nu * e3[0, 0] * e3[1, 1]
            + 2 * (1 - nu) * e3[0, 1]**2) / (2 * (1 - nu**2))
    assert full >= flat - 1e-12


# ---------- film ----------
def critical_thickness(prelog, biaxial):
    return brentq(lambda h: prelog * b * np.log(2 * h / r0) - biaxial * f * h, b, 1e3)


h_c = critical_thickness(E_strain / (8 * np.pi), E / (1 - nu))
# The balance at h_c, with the self-energy integrated directly at the real core size.
self_at_hc = E_strain * b**2 * energy_by_quadrature(
    half_space_airy(h_c), r0, half_space_reach(h_c), nu / (1 - nu))
work_at_hc = E * f * b * h_c / (1 - nu) * reciprocity
assert abs(self_at_hc / work_at_hc - 1) < 0.04     # core terms of order (r0/h)^2


# ---------- coherent wire: axisymmetric finite elements (R=1, E=1, f=1) ----------
def graded(length, first, cap, growth):
    steps = [first]
    while sum(steps) < length:
        steps.append(min(steps[-1] * growth, cap))
    pts = np.cumsum(steps)
    return pts * length / pts[-1]


def coherent_wire(length, refine=1, stem_ratio=1.0):
    first, growth = min(0.015, length / 16) / refine, 1.2**(1 / refine)
    r = np.append(1 - graded(1.0, first, 0.06 / refine, growth)[::-1], 1.0)
    r[0] = 0.0
    z = np.concatenate([-graded(5.0, first, 0.12 / refine, growth)[::-1], [0.0],
                        graded(length, first, 0.12 / refine, growth)])
    nr, nz = len(r), len(z)
    i, j = [q.ravel() for q in np.meshgrid(range(nr - 1), range(nz - 1), indexing='ij')]
    nodes = np.stack([i * nz + j, (i + 1) * nz + j, (i + 1) * nz + j + 1, i * nz + j + 1], 1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], 2).reshape(-1, 8)
    dr, dz = np.diff(r)[i], np.diff(z)[j]
    segment = z[j] > -1e-12
    stiff = np.where(segment, 1.0, stem_ratio)
    lam, mu = nu / ((1 + nu) * (1 - 2 * nu)), 1 / (2 * (1 + nu))
    C = np.diag([2 * mu, 2 * mu, 2 * mu, mu])
    C[:3, :3] += lam
    eig = np.outer(segment, [1.0, 1.0, 1.0, 0.0])
    K, F, points = np.zeros((len(i), 8, 8)), np.zeros((len(i), 8)), []
    gp = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for s in gp:
        for t in gp:
            rg = r[i] + s * dr
            N = np.array([(1 - s) * (1 - t), s * (1 - t), s * t, (1 - s) * t])
            Nr = np.array([-(1 - t), 1 - t, t, -t]) / dr[:, None]
            Nz = np.array([-(1 - s), -s, s, 1 - s]) / dz[:, None]
            B = np.zeros((len(i), 4, 8))
            B[:, 0, 0::2], B[:, 1, 0::2] = Nr, N / rg[:, None]
            B[:, 2, 1::2], B[:, 3, 0::2], B[:, 3, 1::2] = Nz, Nz, Nr
            wt = 2 * np.pi * rg * dr * dz / 4
            BT = B.transpose(0, 2, 1)
            K += BT @ (C @ B) * (wt * stiff)[:, None, None]
            F += (BT @ (eig @ C)[:, :, None])[:, :, 0] * (wt * stiff)[:, None]
            points.append((s, B, wt))
    size = 2 * nr * nz
    A = coo_matrix((K.ravel(), (np.repeat(dofs, 8, 1).ravel(), np.tile(dofs, (1, 8)).ravel())),
                   shape=(size, size)).tocsc()
    load = np.bincount(dofs.ravel(), F.ravel(), size)
    fixed = np.concatenate([2 * np.arange(nz), 2 * nz * np.arange(nr) + 1])
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(A[free][:, free], load[free])
    energy, rows, prof = 0.0, np.zeros(nz - 1), {}
    for s, B, wt in points:
        el = (B @ u[dofs][:, :, None])[:, :, 0] - eig
        sig = el @ C * stiff[:, None]
        energy += 0.5 * np.sum(wt * np.sum(sig * el, 1))
        rows += np.bincount(j, sig[:, 1] * dr * dz / 4, nz - 1)
        col = [np.bincount(i, sig[:, k] * dz / 2 * segment, nr - 1) for k in (0, 1)]
        prof[s] = prof.get(s, 0) + np.array(col)
    rad = np.concatenate([r[:-1] + s * np.diff(r) for s in gp])
    order = np.argsort(rad)
    above = -2 * np.cumsum(rows[::-1])[::-1]
    return dict(e=energy, w=-2 * rows[z[:-1] > -1e-12].sum(), net=2 * rows.sum(),
                best_height=z[np.argmax(above)], rad=rad[order],
                prof=np.concatenate([prof[s] for s in gp], 1)[:, order])


MID = (np.arange(200) + 0.5) / 200


def work_on_chord(sol, offset):
    """w for a cut plane at distance offset*R from the axis."""
    chord = np.sqrt(1 - offset**2)
    yy = MID * chord
    rr = np.sqrt(yy**2 + offset**2)
    s_rr, s_tt = [np.interp(rr, sol['rad'], p) for p in sol['prof']]
    return -2 * chord * np.mean((s_rr * offset**2 + s_tt * yy**2) / rr**2)


OFFSETS = (0.0, 0.25, 0.5)
ratio = np.geomspace(0.01, 6.0, 26)
solutions = [coherent_wire(l) for l in ratio]
e_tab = np.array([s['e'] for s in solutions])
w_tab = {o: np.array([work_on_chord(s, o) for s in solutions]) for o in OFFSETS}
w_direct = np.array([s['w'] for s in solutions])
assert np.max(np.abs(w_tab[0.0] / w_direct - 1)) < 0.02
assert abs(w_direct[0] / (2 * ratio[0] / (1 - nu)) - 1) < 0.08       # film limit
assert abs(w_direct[-1] / np.interp(3.0, ratio, w_direct) - 1) < 0.01  # saturation
assert abs(e_tab[-1] / np.interp(3.0, ratio, e_tab) - 1) < 0.01
assert abs(solutions[-1]['net']) < 0.03 * w_direct[-1]               # force balance
assert max(abs(s['best_height']) for s in solutions) < 0.05  # W peaks near interface
peak = int(np.argmax(w_direct))
fine = coherent_wire(ratio[peak], refine=2)
mesh_shift = fine['w'] / w_direct[peak] - 1
assert abs(mesh_shift) < 0.02


# Independent long-segment limits from the Fourier-Bessel solution.
def bessel_limits():
    g, wt = np.polynomial.legendre.leggauss(200)
    lo, hi = np.log(0.05), np.log(200.0)
    X = np.exp(lo + (hi - lo) * (g + 1) / 2)
    q = ive(0, X) / ive(1, X)
    delta = -X - 2 * (1 - nu) / X + X * q**2          # divided by I1(X)
    mean_trace = 1 - 2 * (1 + nu) / (X * delta)
    p = (g + 1) / 2
    xx = np.outer(X, p)
    damp = np.exp(xx - X[:, None]) / ive(1, X)[:, None]
    hoop = ((2 * nu - 1) * ive(0, xx) + (2 * (1 - nu) + X * q)[:, None]
            * ive(1, xx) / xx) * damp / delta[:, None]
    mean_hoop = (1 - hoop) @ (wt / 2)
    meas = wt * (hi - lo) / 2 / X
    return ((np.sum(meas * mean_trace) + 1 / 200) / (1 - nu),
            2 / np.pi * (np.sum(meas * mean_hoop) + 1 / 200) / (1 - nu))


e_inf, w_inf = bessel_limits()
assert abs(e_tab[-1] / e_inf - 1) < 0.02
assert abs(w_direct[-1] / w_inf - 1) < 0.02


# ---------- energy balance of the wire ----------
def table(values, l):
    return np.interp(np.log(l), np.log(ratio), values) * np.minimum(1, l / ratio[0])


def work(R, L, offset=0.0):
    return E * f * b * R**2 * table(w_tab[offset], L / R)


def misfit_energy(R, L):
    return E * f**2 * R**3 * table(e_tab, L / R)


def self_lower(R, L, offset=0.0, core=r0):
    chord = R * np.sqrt(1 - offset**2)
    rho = np.sqrt(R**2 - (MID * chord)**2) - offset * R
    t = np.minimum(np.atleast_1d(L)[:, None], rho)
    lam = np.log(t * (2 * rho - t) / (rho * core)) - 1 + (1 - t / rho)**2
    return E * b**2 / (8 * np.pi) * 2 * chord * np.mean(np.maximum(lam, 0), axis=1)


def self_upper(R, L):
    return 2 * R * E_strain * b**2 / (8 * np.pi) * np.log(2 * L / r0)


def lengths(R):
    return np.geomspace(bilayer, 6 * R, 200)


def first_radius(gap):
    """Smallest radius at which the worst-length margin turns negative."""
    radii = np.geomspace(2, 200, 60)
    vals = np.array([gap(R) for R in radii])
    assert vals[0] > 0 and np.any(vals < 0)
    k = int(np.argmax(vals < 0))
    return brentq(gap, radii[k - 1], radii[k])


def safe_radius(offset=0.0, core=r0):
    return first_radius(lambda R: np.min(self_lower(R, lengths(R), offset, core)
                                         - work(R, lengths(R), offset)))


safe = {o: safe_radius(o) for o in OFFSETS}
R_safe = min(safe.values())
R_relax = first_radius(lambda R: np.min(self_upper(R, lengths(R)) - work(R, lengths(R))))
R_any = first_radius(lambda R: np.min(self_lower(R, lengths(R))
                                      - 4 * misfit_energy(R, lengths(R))))
assert safe[0.0] < R_relax
for R in (R_any, R_safe, R_relax, 5 * R_relax):
    L = lengths(R)
    assert np.all(self_lower(R, L) < self_upper(R, L))
    assert np.all(work(R, L)**2 <= 4 * misfit_energy(R, L) * self_upper(R, L))

wide = []
for factor in (1.2, 3, 10):
    R = factor * R_relax
    L = np.geomspace(bilayer, R, 3000)
    wide.append((R, L[np.argmax(self_upper(R, L) < work(R, L))]))
assert wide[0][1] > wide[1][1] > wide[2][1]
assert abs(wide[2][1] / h_c - 1) < 0.15            # wide wire tends to the film


# ---------- size of neglected effects ----------
def anisotropic_factors(C):
    line_b = np.array([1, -1, 0]) / np.sqrt(2)
    n = np.array([1, 1, 1]) / np.sqrt(3)

    def br(p, q):
        return np.einsum('i,ijkl,l->jk', p, C, q)
    acc = np.zeros((3, 3))
    for th in np.arange(180) * 2 * np.pi / 180:
        p = np.cos(th) * line_b + np.sin(th) * n
        q = -np.sin(th) * line_b + np.cos(th) * n
        acc += br(p, p) - br(p, q) @ np.linalg.solve(br(q, q), br(q, p))
    prelog = line_b @ acc @ line_b / 180 / (4 * np.pi)
    s0 = np.einsum('ijkl,kl->ij', C, np.eye(3) - np.outer(n, n))
    v = np.linalg.solve(br(n, n), -s0 @ n)
    s0 = s0 + np.einsum('ijkl,k,l->ij', C, v, n)
    return prelog, line_b @ s0 @ line_b


shear = E / (2 * (1 + nu))
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
iso = anisotropic_factors(cubic_tensor(lame + 2 * shear, lame, shear))
assert np.allclose(iso, (E_strain / (8 * np.pi), E / (1 - nu)), rtol=1e-6)
aniso = anisotropic_factors(cubic_tensor(*INAS))
h_aniso = critical_thickness(*aniso)
stiff_stem = coherent_wire(ratio[peak], stem_ratio=E_stem / E)['w'] / w_direct[peak] - 1

# ---------- printed numbers ----------
print(f"InAs C11, C12, C44 (rough input): {INAS} GPa")
print(f"InP C11, C12, C44 (rough input): {INP} GPa")
print(f"lattice parameters InAs, InP (rough input): {a_segment}, {a_stem} nm")
print(f"Hill average of InAs: E = {E:.1f} GPa, nu = {nu:.3f}")
print(f"misfit strain f = {100*f:.2f} %")
print(f"Burgers vector b = {b:.3f} nm, core radius r0 = {r0:.3f} nm")
print(f"(111) bilayer, shortest length scanned = {bilayer:.3f} nm")
print(f"film misfit stress = {E*f/(1-nu):.2f} GPa")
print(f"film self-energy, quadrature/formula = {film_quad/film_formula:.4f}")
print(f"disc self-energy, largest relative error = {max(disc_errors):.1e}")
print(f"reciprocity of W, ratio of two routes = {reciprocity:.5f}")
print(f"film critical thickness h_c = {h_c:.2f} nm")
print(f"film at h_c, integrated self-energy/work = {self_at_hc/work_at_hc:.3f}")
for l in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 6.0):
    print(f"L/R = {l:4.2f}: w = {table(w_direct, l):.4f}, e = {table(e_tab, l):.4f}")
print(f"long-segment limit, Bessel: w = {w_inf:.4f}, e = {e_inf:.4f}")
print(f"largest w = {w_direct[peak]:.4f} at L/R = {ratio[peak]:.2f}")
print(f"mesh halved: shift of largest w = {100*mesh_shift:.2f} %")
for o in OFFSETS:
    print(f"line at {o:.2f} R from axis, uniform moduli: coherent for any L below R = {safe[o]:.1f} nm")
print(f"guaranteed coherent radius for uniform moduli (least of these) = {R_safe:.1f} nm")
print(f"uniform moduli, core-wall work neglected: central line pays at some L above R = {R_relax:.1f} nm")
print(f"uniform moduli: 4 x misfit energy < one central line below R = {R_any:.1f} nm")
R_ex = np.floor(R_safe)
print(f"example wire radius = {R_ex:.0f} nm, uniform moduli; central line, energies in eV:")
for L in (1.0, 2.0, 5.0, 10.0, 100.0, 1000.0):
    low, wk = self_lower(R_ex, L)[0] * EV, work(R_ex, L) * EV
    print(f" L = {L:6.0f} nm: self-energy at least {low:.1f}, work W {wk:.1f}")
    assert low > wk
print("film of the same material, energies in eV per nm of line:")
for h in (1.0, 2.0, 5.0, 10.0, 100.0):
    se = E_strain * b**2 / (8 * np.pi) * np.log(2 * h / r0) * EV
    print(f" h = {h:4.0f} nm: self-energy {se:.2f}, work {E*f*b*h/(1-nu)*EV:.2f}")
for R, L in wide:
    print(f"wide wire R = {R:.0f} nm, uniform moduli, core-wall work neglected: relaxes at the latest at L = {L:.2f} nm")
print(f"anisotropic film critical thickness (isotropic logarithm) = {h_aniso:.2f} nm")
print(f"stiffer InP stem, InAs Poisson ratio (E = {E_stem:.1f} GPa): largest w changes {100*stiff_stem:.1f} %")
print(f"uniform moduli, core b/2, b/8: central safe radius {safe_radius(0.0, b/2):.1f}, "
      f"{safe_radius(0.0, b/8):.1f} nm")
print(f"surface stress 1 N/m (rough): strain scale {100/(E*R_ex):.2f} %")
print(f"thermal mismatch 1e-6/K over 450 K (rough): {100*1e-6*450:.3f} %")
print("verified")
```

It prints:

```
InAs C11, C12, C44 (rough input): (83.0, 45.0, 40.0) GPa
InP C11, C12, C44 (rough input): (101.0, 56.0, 46.0) GPa
lattice parameters InAs, InP (rough input): 0.606, 0.587 nm
Hill average of InAs: E = 76.0 GPa, nu = 0.280
misfit strain f = 3.24 %
Burgers vector b = 0.429 nm, core radius r0 = 0.107 nm
(111) bilayer, shortest length scanned = 0.350 nm
film misfit stress = 3.42 GPa
film self-energy, quadrature/formula = 1.0000
disc self-energy, largest relative error = 2.7e-05
reciprocity of W, ratio of two routes = 0.99999
film critical thickness h_c = 1.32 nm
film at h_c, integrated self-energy/work = 1.000
L/R = 0.01: w = 0.0261, e = 0.0387
L/R = 0.03: w = 0.0707, e = 0.0986
L/R = 0.10: w = 0.1673, e = 0.2113
L/R = 0.30: w = 0.2245, e = 0.2730
L/R = 1.00: w = 0.2579, e = 0.3129
L/R = 3.00: w = 0.2680, e = 0.3226
L/R = 6.00: w = 0.2680, e = 0.3226
long-segment limit, Bessel: w = 0.2669, e = 0.3206
largest w = 0.2680 at L/R = 4.65
mesh halved: shift of largest w = -0.32 %
line at 0.00 R from axis, uniform moduli: coherent for any L below R = 14.0 nm
line at 0.25 R from axis, uniform moduli: coherent for any L below R = 12.8 nm
line at 0.50 R from axis, uniform moduli: coherent for any L below R = 13.5 nm
guaranteed coherent radius for uniform moduli (least of these) = 12.8 nm
uniform moduli, core-wall work neglected: central line pays at some L above R = 23.7 nm
uniform moduli: 4 x misfit energy < one central line below R = 5.3 nm
example wire radius = 12 nm, uniform moduli; central line, energies in eV:
 L =      1 nm: self-energy at least 218.6, work W 142.7
 L =      2 nm: self-energy at least 254.8, work W 196.2
 L =      5 nm: self-energy at least 280.4, work W 213.4
 L =     10 nm: self-energy at least 283.7, work W 235.6
 L =    100 nm: self-energy at least 283.8, work W 253.8
 L =   1000 nm: self-energy at least 283.8, work W 253.8
film of the same material, energies in eV per nm of line:
 h =    1 nm: self-energy 11.01, work 9.14
 h =    2 nm: self-energy 13.61, work 18.28
 h =    5 nm: self-energy 17.06, work 45.70
 h =   10 nm: self-energy 19.66, work 91.40
 h =  100 nm: self-energy 28.32, work 914.03
wide wire R = 28 nm, uniform moduli, core-wall work neglected: relaxes at the latest at L = 2.45 nm
wide wire R = 71 nm, uniform moduli, core-wall work neglected: relaxes at the latest at L = 1.58 nm
wide wire R = 237 nm, uniform moduli, core-wall work neglected: relaxes at the latest at L = 1.44 nm
anisotropic film critical thickness (isotropic logarithm) = 1.04 nm
stiffer InP stem, InAs Poisson ratio (E = 89.1 GPa): largest w changes 8.1 %
uniform moduli, core b/2, b/8: central safe radius 10.0, 17.7 nm
surface stress 1 N/m (rough): strain scale 0.11 %
thermal mismatch 1e-6/K over 450 K (rough): 0.045 %
verified
```
